# Plasma density from particle and power balance in an argon discharge: a numerical check

```python
# Result under test: central plasma density from the power balance,
#   n = P / (e * u_B * A_eff * E_T)
# P: absorbed power (W); u_B: Bohm speed (m/s); A_eff: wall area weighted by
# edge-to-centre density ratios h (m^2); E_T: energy lost per ion pair (eV).
# Te is the electron temperature in eV. Ions are argon, singly charged.
import numpy as np
from scipy.constants import e, m_e, k, epsilon_0, atomic_mass, torr
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

power, bohm_speed, area_eff, energy_total = 500.0, 2700.0, 0.1, 60.0
ion_mass = 39.95 * atomic_mass
density = power / (e * bohm_speed * area_eff * energy_total)
Te = ion_mass * bohm_speed**2 / e
assert abs(density / 1.9e17 - 1) < 0.03

# Bohm speed: threshold entry speed for positive charge in a sheath.
def net_charge(speed, drop):
    ions = (1 + 2 * e * drop / (ion_mass * speed**2)) ** -0.5
    return ions - np.exp(-drop / Te)

threshold = brentq(lambda s: net_charge(s, 1e-3), 1000.0, 6000.0)
assert abs(threshold / np.sqrt(e * Te / ion_mass) - 1) < 1e-3
assert np.all(net_charge(bohm_speed, np.linspace(0.01, 60, 500)) > 0)

# Floating sheath and electron wall energy from the Maxwellian itself.
# w is the velocity component divided by sqrt(e*Te/m_e).
thermal = np.sqrt(e * Te / m_e)

def gauss(w):
    return np.exp(-w * w / 2) / np.sqrt(2 * np.pi)

def electron_speed_flux(drop):
    w0 = np.sqrt(2 * drop / Te)
    return thermal * quad(lambda w: w * gauss(w), w0, w0 + 12,
                          epsabs=1e-14)[0]

drop_num = brentq(lambda v: electron_speed_flux(v) - bohm_speed, 1.0, 40.0)
drop_formula = 0.5 * Te * np.log(ion_mass / (2 * np.pi * m_e))
assert abs(drop_num / drop_formula - 1) < 1e-5
w0 = np.sqrt(2 * drop_num / Te)
normal = quad(lambda w: w * gauss(w) * (Te * w * w / 2 - drop_num),
              w0, w0 + 12, epsabs=1e-14)[0]
normal /= quad(lambda w: w * gauss(w), w0, w0 + 12, epsabs=1e-14)[0]
transverse = 2 * quad(lambda w: gauss(w) * Te * w * w / 2, -12, 12)[0]
electron_energy_num = normal + transverse
assert abs(electron_energy_num / (2 * Te) - 1) < 1e-5
ion_energy = drop_formula + Te / 2
collisional = energy_total - 2 * Te - ion_energy
E_iz = 15.76           # argon ionization energy, eV
assert collisional > E_iz

# Ionization rate for a cross-section rising linearly from threshold.
sigma_0 = 2e-20        # rough argon value, m^2: sigma = sigma_0*(E/E_iz - 1)

def rate_formula(T):
    mean_speed = np.sqrt(8 * e * T / (np.pi * m_e))
    return sigma_0 * mean_speed * (1 + 2 * T / E_iz) * np.exp(-E_iz / T)

def rate_quadrature(T):
    start = np.sqrt(2 * E_iz / T)
    def integrand(w):
        sigma_ratio = T * w * w / (2 * E_iz) - 1
        return sigma_ratio * w**3 * np.sqrt(2 / np.pi) * np.exp(-w * w / 2)
    value = quad(integrand, start, start + 12, epsabs=1e-14)[0]
    return sigma_0 * np.sqrt(e * T / m_e) * value

for T in (2.0, 3.0, 5.0):
    assert abs(rate_formula(T) / rate_quadrature(T) - 1) < 1e-5

# Ion fluid with ionization and charge-exchange drag, from centre to edge.
# Units: ionization frequency = 1, Bohm speed = 1. The ion speed u is the
# independent variable. geom = 0 for a slab, 1 for a cylinder.
# drag = pi/(2*mean free path); state: position, ln n, integral of n, work.
def profile(drag, geom):
    def rhs(u, y):
        r, log_n = y[0], y[1]
        dr = (1 - u * u) / (1 + u * u + drag * u**3 - geom * u / r)
        dlog = -u - (1 + drag * u) * u * dr
        weight = np.exp(log_n) * r**geom
        return [dr, dlog, weight * dr, -u * weight * dlog]
    u0 = 1e-4
    r0 = (1 + geom) * u0
    first = [r0, 0.0, r0 ** (geom + 1) / (geom + 1), 0.0]
    sol = solve_ivp(rhs, (u0, 1.0), first, rtol=1e-8, atol=1e-12)
    assert sol.success
    size, log_n, content, work = sol.y[:, -1]
    h = np.exp(log_n)
    return size, h, content, work / (h * size**geom)

def profile_for(size_over_mfp, geom):
    def miss(log_drag):
        drag = np.exp(log_drag)
        return 2 * drag * profile(drag, geom)[0] / np.pi - size_over_mfp
    return profile(np.exp(brentq(miss, 0.0, np.log(1000.0), xtol=1e-8)), geom)

# Chamber: rough typical inductively coupled argon etch reactor.
radius, length, pressure_mtorr, gas_T = 0.20, 0.20, 3.0, 300.0
sigma_ion = 1e-18      # rough ion-neutral cross-section, m^2
pressure = pressure_mtorr * 1e-3 * torr
volume = np.pi * radius**2 * length
gas_density = pressure / (k * gas_T)

def edge_ratios(n_gas):
    mfp = 1 / (n_gas * sigma_ion)
    return (0.86 / np.sqrt(3 + length / (2 * mfp)),
            0.80 / np.sqrt(4 + radius / mfp), mfp)

h_end, h_side, mfp = edge_ratios(gas_density)
_, h_slab, content_slab, work_slab = profile_for(length / (2 * mfp), 0)
size_cyl, h_cyl, content_cyl, work_cyl = profile_for(radius / mfp, 1)
# Volume ionization must equal wall flux in both geometries.
assert abs(content_slab / h_slab - 1) < 1e-5
assert abs(content_cyl / (h_cyl * size_cyl) - 1) < 1e-5
# The closed forms are interpolations, hence tolerances of a few per cent.
assert abs(h_end / h_slab - 1) < 0.03
assert abs(h_side / h_cyl - 1) < 0.10
assert work_slab > 0.5 and work_cyl > 0.5

# Add up all losses for a slab plasma with the given effective area.
# The collisional cost is defined as the remainder of E_T, so the sum checks
# the bookkeeping, not the density.
plate_area = area_eff / h_slab
volume_loss = e * collisional * density * bohm_speed * content_slab * plate_area
edge_flux = density * h_slab * bohm_speed
ion_energy_num = drop_num + 0.5 * ion_mass * threshold**2 / e
wall_loss = e * (electron_energy_num + ion_energy_num) * edge_flux * plate_area
power_sum = volume_loss + wall_loss
assert abs(power_sum / power - 1) < 1e-3

# Reactor estimate: particle balance gives Te, power balance gives density.
# E_T is held fixed. Centre-line edge ratios are applied over whole surfaces;
# this ignores the density fall towards the corners and overestimates the area.
def reactor(n_gas):
    h1, h2, _ = edge_ratios(n_gas)
    area = 2 * np.pi * radius**2 * h1 + 2 * np.pi * radius * length * h2
    def balance(T):
        loss = np.sqrt(e * T / ion_mass) * area
        return np.log(rate_formula(T) * n_gas * volume / loss)
    T = brentq(balance, 1.0, 15.0)
    speed = np.sqrt(e * T / ion_mass)
    return area, T, power / (e * speed * area * energy_total)

area_cold, Te_cold, n_cold = reactor(gas_density)
hot_T = 600.0
area_hot, Te_hot, n_hot = reactor(pressure / (k * hot_T))
electron_pressure = density * e * Te
depletion = electron_pressure / pressure
area_dep, Te_dep, n_dep = reactor(gas_density * (1 - depletion))
assert abs(area_cold / area_eff - 1) < 0.10

extra_cost = 15.0
n_extra = power / (e * bohm_speed * area_eff * (energy_total + extra_cost))
alpha = 1e-19          # rough radiative recombination coefficient, m^3/s
recombination = alpha * density * volume / (bohm_speed * area_eff)
debye = np.sqrt(epsilon_0 * Te / (e * density * h_end))
ion_rate = density * bohm_speed * area_eff

def show(label, value, unit="", fmt=".3g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())

show("Absorbed power", power, "W")
show("Bohm speed", bohm_speed, "m/s", ".0f")
show("Effective area", area_eff, "m^2")
show("Total energy loss per ion", energy_total, "eV")
show("Energy loss per ion in joules", energy_total * e, "J", ".4g")
show("Central density", density, "m^-3", ".4g")
show("Central density, converted", density * 1e-6, "cm^-3", ".4g")
show("Ion loss rate to walls", ion_rate, "1/s", ".4g")
show("Equivalent ion current", e * ion_rate, "A", ".4g")
show("Argon Te implied by Bohm speed", Te, "eV")
show("Floating sheath drop", drop_formula, "V")
show("Electron energy at wall", 2 * Te, "eV")
show("Ion energy at wall", ion_energy, "eV")
show("Collisional share left of total", collisional, "eV")
show("Power in collisions", collisional * e * ion_rate, "W")
show("Power carried by electrons", 2 * Te * e * ion_rate, "W")
show("Power carried by ions", ion_energy * e * ion_rate, "W")
show("Slab losses added up (bookkeeping only)", power_sum, "W", ".2f")
show("Chamber radius", radius, "m")
show("Chamber length", length, "m")
show("Gas pressure", pressure_mtorr, "mTorr")
show("Gas temperature", gas_T, "K")
show("Gas density", gas_density, "m^-3")
show("Rough ion-neutral cross-section", sigma_ion, "m^2")
show("Rough ionization sigma_0", sigma_0, "m^2")
show("Argon ionization energy", E_iz, "eV", ".2f")
show("Ion mean free path", mfp * 1e3, "mm")
show("End edge ratio, formula", h_end)
show("End edge ratio, fluid solution", h_slab)
show("Side edge ratio, formula", h_side)
show("Side edge ratio, fluid solution", h_cyl)
show("Chamber effective area from centre-line ratios (overestimate)", area_cold, "m^2")
show("Te from particle balance", Te_cold, "eV")
show("Reactor-model density, 300 K gas", n_cold, "m^-3")
show("Heated gas temperature", hot_T, "K")
show("Effective area, heated gas (overestimate)", area_hot, "m^2")
show("Te, heated gas", Te_hot, "eV")
show("Density change, heated gas at fixed E_T", 100 * (n_hot / n_cold - 1), "%")
show("Electron pressure / gas pressure", 100 * depletion, "%")
show("Te, full electron pressure taken from gas (overestimate)", Te_dep, "eV")
show("Density change, full electron pressure taken from gas (overestimate)", 100 * (n_dep / n_cold - 1), "%")
show("Ion drag heating, end loss (upper figure)", (work_slab - 0.5) * Te, "eV per ion")
show("Ion drag heating, side loss (upper figure)", (work_cyl - 0.5) * Te, "eV per ion")
show("Assumed extra collisional cost", extra_cost, "eV")
show("Density with extra cost", n_extra, "m^-3")
show("Density change, extra cost", 100 * (n_extra / density - 1), "%")
show("Rough recombination coefficient", alpha, "m^3/s")
show("Volume recombination / wall loss", recombination)
show("Debye length at end sheath edge", debye * 1e3, "mm")
show("Ionized fraction n/n_gas", 100 * density / gas_density, "%")
print("no test failed")
```

Running it gives:

```
Absorbed power: 500 W
Bohm speed: 2700 m/s
Effective area: 0.1 m^2
Total energy loss per ion: 60 eV
Energy loss per ion in joules: 9.613e-18 J
Central density: 1.926e+17 m^-3
Central density, converted: 1.926e+11 cm^-3
Ion loss rate to walls: 5.201e+19 1/s
Equivalent ion current: 8.333 A
Argon Te implied by Bohm speed: 3.02 eV
Floating sheath drop: 14.1 V
Electron energy at wall: 6.04 eV
Ion energy at wall: 15.6 eV
Collisional share left of total: 38.3 eV
Power in collisions: 319 W
Power carried by electrons: 50.3 W
Power carried by ions: 130 W
Slab losses added up (bookkeeping only): 500.00 W
Chamber radius: 0.2 m
Chamber length: 0.2 m
Gas pressure: 3 mTorr
Gas temperature: 300 K
Gas density: 9.66e+19 m^-3
Rough ion-neutral cross-section: 1e-18 m^2
Rough ionization sigma_0: 2e-20 m^2
Argon ionization energy: 15.76 eV
Ion mean free path: 10.4 mm
End edge ratio, formula: 0.242
End edge ratio, fluid solution: 0.24
Side edge ratio, formula: 0.166
Side edge ratio, fluid solution: 0.165
Chamber effective area from centre-line ratios (overestimate): 0.102 m^2
Te from particle balance: 2.8 eV
Reactor-model density, 300 K gas: 1.95e+17 m^-3
Heated gas temperature: 600 K
Effective area, heated gas (overestimate): 0.132 m^2
Te, heated gas: 3.33 eV
Density change, heated gas at fixed E_T: -28.7 %
Electron pressure / gas pressure: 23.3 %
Te, full electron pressure taken from gas (overestimate): 2.99 eV
Density change, full electron pressure taken from gas (overestimate): -12.5 %
Ion drag heating, end loss (upper figure): 2.39 eV per ion
Ion drag heating, side loss (upper figure): 3.11 eV per ion
Assumed extra collisional cost: 15 eV
Density with extra cost: 1.54e+17 m^-3
Density change, extra cost: -20 %
Rough recombination coefficient: 1e-19 m^3/s
Volume recombination / wall loss: 1.79e-06
Debye length at end sheath edge: 0.0599 mm
Ionized fraction n/n_gas: 0.199 %
no test failed
```
